# Pulses from phase-locked modes

**Student:** Each mode of a laser is a steady sine wave. Why should a sum of steady waves be a train of short pulses?

**Lecturer:** Because their phases are such that all the modes come into step once per round trip. Let me state the claim first. A ring with round-trip time $T_R$ oscillates on $N\ge 2$ modes of equal amplitude $a$,

$$\nu_n=\nu_0+\frac{n}{T_R},\qquad \varphi_n=\varphi_0+n\beta,\qquad n=0,\dots,N-1 .$$

Phases linear in $n$ are what "linear spectral phase" means. I use the complex field with time factor $e^{+2\pi i\nu t}$, and $I=|E|^2$ is the power in suitable units. With time counted from a pulse peak, the claim is

$$I(t)=a^2\,\frac{\sin^2(N\pi t/T_R)}{\sin^2(\pi t/T_R)} .$$

The peak is $N$ times the average power. For large $N$ the full width at half maximum (FWHM), taken between the half-power points nearest the peak, is 0.886 $T_R/N$. For smooth spectra with linear phase, the FWHM in time multiplied by the FWHM in frequency is 0.441 for a Gaussian and 0.315 for a sech² shape.

**Student:** Give me a laser to hold on to.

**Lecturer:** An Er-doped silica fibre ring with a mode spacing of 50 MHz, so $T_R$ is 20.0 ns. Its band is 10 nm wide, and I assume that it is centred at a vacuum wavelength of 1550 nm. The band edges $\lambda_0\pm\Delta\lambda/2$ give

$$\Delta\nu=\frac{c}{\lambda_0-\Delta\lambda/2}-\frac{c}{\lambda_0+\Delta\lambda/2},$$

which is 1.25 THz. Allotting one spacing to each mode, the band holds $N=$ 24956 modes.

## First derivation: add the fields

**Lecturer:** Put $\theta=2\pi t/T_R+\beta$. The common factor $e^{i(2\pi\nu_0t+\varphi_0)}$ has modulus 1, and a geometric series is left:

$$E=a\,e^{i(2\pi\nu_0t+\varphi_0)}\sum_{n=0}^{N-1}e^{in\theta},\qquad \sum_{n=0}^{N-1}e^{in\theta}=\frac{1-e^{iN\theta}}{1-e^{i\theta}} .$$

Since $|1-e^{ix}|=2|\sin(x/2)|$,

$$I=a^2\,\frac{\sin^2(N\theta/2)}{\sin^2(\theta/2)} .$$

**Student:** You promised a formula without $\beta$.

**Lecturer:** The slope $\beta$ shifts the whole pattern by $-\beta T_R/2\pi$ in time. Counting $t$ from a peak removes it.

**Student:** And the peak? The formula reads zero over zero there.

**Lecturer:** Use the sum itself. At $\theta=0$ all $N$ terms equal 1, so $I=N^2a^2$. By the triangle inequality the sum cannot exceed $N$ in modulus, so this is the maximum. Averaged over one period, the modes are orthogonal and each contributes $a^2$. The average is therefore $Na^2$, and the ratio is $N$. With an assumed average power of 10 mW, the equal-mode fibre ring peaks at 250 W.

**Student:** Now the width.

**Lecturer:** Set $u=N\pi t/T_R$ and let $N$ grow at fixed $u$. Then $N\sin(u/N)\to u$, and

$$\frac{I}{N^2a^2}\to\frac{\sin^2u}{u^2} .$$

On $0<u<\pi$ the slope of $\sin u/u$ has the sign of $u\cos u-\sin u$. That expression starts at zero and has derivative $-u\sin u<0$, so the curve falls steadily from 1 to 0. It crosses one half once, at $u_h=$ 1.392. The full width is $2u_hT_R/(\pi N)$, and $2u_h/\pi$ is 0.886.

**Student:** That is a limit. My laser has a finite $N$.

**Lecturer:** For finite $N$ we have $\sin(u/N)<u/N$, so the true curve lies above the limiting one for $0<u<\pi$, and the true pulse is wider. For $N=2$ the formula gives $4a^2\cos^2(\pi t/T_R)$, whose FWHM is $T_R/2$; the limiting expression would give 0.443 $T_R$. Now take a model semiconductor ring laser on a chip, with the same band and an assumed spacing of 20 GHz. It has 62 modes, and its true width exceeds the limiting one by a fraction 1.1 × 10⁻⁴.

**Student:** Equal modes have a box spectrum. What about smooth ones?

**Lecturer:** Let the mode amplitudes sample a smooth envelope $A(\nu)$, with $\nu$ measured from the band centre. When the spacing is small compared with $\Delta\nu$, the sum near one pulse becomes an integral,

$$E(t)\propto\int_{-\infty}^{\infty}A(\nu)\,e^{2\pi i\nu t}\,d\nu .$$

For the Gaussian take $A=e^{-p\nu^2}$. The power spectrum $A^2$ has FWHM $\Delta\nu$ when $p=2\ln2/\Delta\nu^2$. Completing the square gives $E\propto e^{-\pi^2t^2/p}$, hence $I\propto e^{-2\pi^2t^2/p}$. This falls to one half at $t=\ln2/(\pi\Delta\nu)$, so

$$\Delta t\,\Delta\nu=\frac{2\ln2}{\pi}.$$

For the other shape take $A=\operatorname{sech}(\nu/w)$, and set $x=\nu/w$, $s=2\pi wt$. The substitution $q=e^{2x}/(1+e^{2x})$ turns the integral into a beta function, and Euler's reflection formula evaluates it:

$$\int_{-\infty}^{\infty}\frac{e^{isx}}{\cosh x}\,dx=\int_0^1q^{(is-1)/2}(1-q)^{(-is-1)/2}\,dq=\Gamma\!\left(\tfrac{1+is}{2}\right)\Gamma\!\left(\tfrac{1-is}{2}\right)=\frac{\pi}{\cosh(\pi s/2)} .$$

So $I\propto\operatorname{sech}^2(\pi^2wt)$. With $L=\operatorname{arcosh}\sqrt2$, the widths are $\Delta\nu=2wL$ and $\Delta t=2L/(\pi^2w)$, and

$$\Delta t\,\Delta\nu=\frac{4L^2}{\pi^2}.$$

| Spectrum | $\Delta t\,\Delta\nu$ | FWHM in the fibre ring (fs) |
|---|---|---|
| $N$ equal modes | 0.886 | 710 |
| Gaussian | 0.441 | 354 |
| sech² | 0.315 | 252 |

For the equal modes $\Delta\nu$ means $N/T_R$. For the smooth spectra the band edges are the half-power points.

**Student:** Why call these numbers limits? You merely chose a convenient phase.

**Lecturer:** Give the spectrum an arbitrary smooth phase $\varphi(\nu)$. Let $A$ vanish at infinity, with all the integrals below finite. Multiplying $E$ by $t$ corresponds to differentiating $Ae^{i\varphi}$ and multiplying by $i/2\pi$. Parseval's theorem then gives the variance of the pulse in time:

$$\sigma_t^2=\frac{\int A'^2\,d\nu+\int A^2(\varphi'-\overline{\varphi'})^2\,d\nu}{4\pi^2\int A^2\,d\nu},$$

where the bar is the mean weighted by $A^2$. The second term is never negative, and it vanishes when $\varphi'$ is constant. For a given spectrum, a linear phase therefore gives the shortest root-mean-square (rms) duration. That is the transform limit, and the table lists the FWHM products reached there.

**Student:** But then sech² beats the Gaussian, and I thought the Gaussian was optimal.

**Lecturer:** It depends on which width you multiply. The Gaussian has $\sigma_t^2=p/4\pi^2$ and $\sigma_\nu^2=1/4p$, so $\sigma_t\sigma_\nu=1/4\pi$. The variance of $\operatorname{sech}^2x$ is $\pi^2/12$, so the other pulse has $\sigma_t\sigma_\nu=1/12$. That is larger, because $\pi>3$. The sech² shape has the smaller FWHM product and the larger rms product.

## Second derivation: add the beat notes

**Student:** Everything so far hangs on adding complex fields. Can you get there from the power alone?

**Lecturer:** Yes. The power is a sum of beats between pairs of modes. A pair $(n,m)$ contributes $a^2e^{i(n-m)\theta}$, with the same $\theta$ as before. The number of ordered pairs with $n-m=k$ is $c_k=N-|k|$ for $|k|<N$, and zero otherwise. Hence

$$I=a^2\sum_{k=-(N-1)}^{N-1}(N-|k|)\,e^{ik\theta}.$$

**Student:** That is a triangle of beat notes. I don't see a pulse.

**Lecturer:** Multiply by $2-2\cos\theta=2-e^{i\theta}-e^{-i\theta}$. The coefficient of $e^{ik\theta}$ becomes $2c_k-c_{k-1}-c_{k+1}$. This vanishes wherever the triangle is straight. It equals 2 at the apex $k=0$ and $-1$ at the two feet $k=\pm N$. So

$$(2-2\cos\theta)\,I=a^2(2-2\cos N\theta),$$

and $1-\cos x=2\sin^2(x/2)$ turns this into the claimed formula.

**Student:** And the factor $N$?

**Lecturer:** The time average keeps the term $k=0$, which is $Na^2$. All coefficients are positive, so the maximum is at $\theta=0$, where they add up to $N^2a^2$. The ratio is $N$.

**Student:** If I scrambled the phases, would the average power change?

**Lecturer:** No. A pair with $n=m$ has no phase difference, so the $k=0$ term stays. Scrambling can change the other terms, and with them the pulse.

**Student:** Then find the width without borrowing from the first derivation.

**Lecturer:** Count time from a peak and write $k=Ny$. With $u=N\pi t/T_R$ we have $k\theta=2uy$. For large $N$ the sum becomes an integral over the triangle:

$$\frac{I}{N^2a^2}\to\int_{-1}^{1}(1-|y|)\cos(2uy)\,dy=\frac{1-\cos2u}{2u^2}.$$

Half power means $1-\cos2u=u^2$, whose smallest positive root is again 1.392. The FWHM is 0.886 $T_R/N$.

**Student:** Do the smooth spectra work this way too?

**Lecturer:** Replace the pair count by the overlap of the real envelope with its shifted copy:

$$C(f)=\int_{-\infty}^{\infty}A(\nu)A(\nu+f)\,d\nu,\qquad I(t)\propto\int_{-\infty}^{\infty}C(f)\,e^{2\pi ift}\,df .$$

For $A=e^{-p\nu^2}$ the overlap is $C\propto e^{-pf^2/2}$, which obeys $C'=-pfC$. Differentiate $I$ in time, replace $fC$ by $-C'/p$, and integrate by parts:

$$\frac{dI}{dt}=-\frac{4\pi^2t}{p}\,I\quad\Rightarrow\quad I=I(0)\,e^{-2\pi^2t^2/p}.$$

With $p=2\ln2/\Delta\nu^2$ the half-power points are at $t=\pm\ln2/(\pi\Delta\nu)$, and the product is $2\ln2/\pi$.

For $A=\operatorname{sech}(\nu/w)$ write $\delta=f/w$ and use

$$\frac{1}{\cosh x\,\cosh(x+\delta)}=\frac{\tanh(x+\delta)-\tanh x}{\sinh\delta}.$$

The difference of the two tanh curves encloses the area $2\delta$, so $C=2w\,\delta/\sinh\delta$.

**Student:** Now you need the transform of $\delta/\sinh\delta$.

**Lecturer:** Take $s=2\pi wt>0$ and close the contour above, along $\operatorname{Im}\delta=(M+\tfrac12)\pi$ with integer $M$. There $|\sinh\delta|=\cosh(\operatorname{Re}\delta)$, and the factor $e^{-s(M+1/2)\pi}$ makes that part vanish as $M\to\infty$. The point $\delta=0$ is regular. The poles at $i\pi m$, $m\ge1$, have residues $i\pi m(-1)^me^{-\pi ms}$, so

$$\int_{-\infty}^{\infty}\frac{\delta\,e^{is\delta}}{\sinh\delta}\,d\delta=2\pi^2\sum_{m=1}^{\infty}(-1)^{m+1}m\,e^{-\pi ms}=\frac{2\pi^2e^{-\pi s}}{(1+e^{-\pi s})^2}=\frac{\pi^2}{2}\operatorname{sech}^2\frac{\pi s}{2}.$$

The integral is even in $s$ and continuous at $s=0$, so this holds for all real $s$. Thus $I\propto\operatorname{sech}^2(\pi^2wt)$. Half power is at $\pi^2w|t|=L$, while the spectrum reaches half power at $|\nu|=wL$. The product of the full widths is $4L^2/\pi^2$.

## What each route assumes

**Student:** So what did you put in, both times?

**Lecturer:** Both routes assume equally spaced modes, constant amplitudes and phases that are linear in $n$. The train formula and the factor $N$ need equal amplitudes as well, and they hold for every $N\ge2$. The width 0.886 $T_R/N$ needs large $N$. The two smooth-spectrum products need a spacing small compared with $\Delta\nu$.

**Student:** Is the linear phase really needed?

**Lecturer:** Take three modes with phases $0,\pi/2,0$. Then

$$I=a^2\left|1+ie^{i\theta}+e^{2i\theta}\right|^2=a^2(1+4\cos^2\theta).$$

The average is still $3a^2$, but the peak is $5a^2$ instead of $9a^2$.

**Student:** And where do the routes differ?

**Lecturer:** The first assumes a complex field for each mode, phase included, and squares at the end. It therefore also tells you that $E(t+T_R)=e^{2\pi i\nu_0T_R}E(t)$: the optical phase advances by $2\pi\nu_0T_R$ from pulse to pulse, up to whole turns.

The second assumes that the power is the sum of all pair beats, and that the phase difference of a pair depends on $n-m$ alone. That is the linear phase again, stated for pairs. The frequency $\nu_0$ and the phase $\varphi_0$ cancel in every pair, so this route gives the pulse power and leaves the optical phase undetermined.